# Why a single-lifetime LED's optical and electrical bandwidths differ by √3: a numerical check

```python
"""LED modulation bandwidths for one carrier lifetime tau.
Result under test: the optical-power swing falls to one half at
f_opt = sqrt(3)/(2 pi tau); the detected electrical power falls to one half
at f_el = 1/(2 pi tau); their ratio is sqrt(3) for a single-pole response.
Time is in ns and frequency in GHz inside the program.
u = carrier density divided by its bias value n0.
rate(u) = recombination rate / n0 (1/ns); light(u) = relative optical power.
store = space-charge storage, leak = effect of finite source resistance,
det = time constant of the detector (ns), depth = current modulation depth.
GaAs device parameters are rough assumed values, with an Auger coefficient at
the low end of those reported. Reabsorption of the light is neglected; it would
lower the device bandwidths. The junction is taken to be as wide as the
contact; a wider one adds capacitance and lowers them further. Barriers are
assumed to confine the electrons to the active layer.
"""
import numpy as np
from scipy.constants import e, k, h, m_e, epsilon_0, pi
from scipy.integrate import odeint, quad
from scipy.optimize import brentq

PHASE = 2 * pi * np.arange(64) / 64


def response(freq, rate, light, depth, store=0.0, leak=0.0, det=0.0):
    """Integrate in time; return optical swing, photocurrent variance and
    mean photocurrent, each relative to its zero-frequency limit."""
    def rhs(t, y):
        u, current = y
        drive = rate(1.0) * (1 + depth * np.sin(2 * pi * freq * t))
        du = (drive - leak * np.log(u) - rate(u)) / (1 + store / u)
        dcurrent = (light(u) - current) / det if det else 0.0
        return [du, dcurrent]

    start = np.ceil(30 * freq) / freq
    times = np.concatenate(([0.0], start + PHASE / (2 * pi * freq)))
    y = odeint(rhs, [1.0, light(1.0)], times, tfirst=True,
               rtol=1e-10, atol=1e-12, mxstep=50000)[1:]
    signal = y[:, 1] if det else light(y[:, 0])
    slow_u = np.array([brentq(
        lambda u: rate(u) + leak * np.log(u) - rate(1.0) * (1 + depth * s),
        1e-3, 5.0, xtol=1e-13) for s in np.sin(PHASE)])
    slow = light(slow_u)

    def swing(x):
        return 2 * abs(np.mean(x * np.exp(-1j * PHASE)))

    return swing(signal) / swing(slow), np.var(signal) / np.var(slow), \
        np.mean(signal) / np.mean(slow)


def half_frequencies(**case):
    """Half-optical and half-electrical frequencies by root search."""
    return [brentq(lambda f: response(f, **case)[i] - 0.5, 0.03, 1.5,
                   xtol=1e-8) for i in (0, 1)]


# Ideal LED: one lifetime
tau = 1.0
f_opt = np.sqrt(3) / (2 * pi * tau)
f_el = 1 / (2 * pi * tau)
ideal = dict(rate=lambda u: u / tau, light=lambda u: u, depth=0.5)
sim_opt, sim_el = half_frequencies(**ideal)
assert abs(sim_opt / f_opt - 1) < 1e-5
assert abs(sim_el / f_el - 1) < 1e-5
at_el = response(f_el, **ideal)
at_opt = response(f_opt, **ideal)
assert abs(at_el[0] - 1 / np.sqrt(2)) < 1e-5
assert abs(at_opt[1] - 0.25) < 1e-5
assert abs(at_el[2] - 1) < 1e-6 and abs(at_opt[2] - 1) < 1e-6

# Counterexample: detector pole equal to the carrier pole
two_opt, two_el = half_frequencies(det=tau, **ideal)
assert abs(two_opt / two_el - 1 / np.sqrt(np.sqrt(2) - 1)) < 1e-4

# GaAs device, cm and s units
p0, B, C = 8e18, 1e-10, 1e-30
J, thick, diameter, T = 500.0, 0.5e-4, 50e-4, 300.0
A = 1e9 / tau - B * p0 - C * p0**2
assert A > 0


def device(current_density):
    """Bias density, normalized rate and light, and dR/dn in 1/ns."""
    def total(n):
        return A * n + B * n * (p0 + n) + C * n * (p0 + n) * (p0 + 2 * n)
    n0 = brentq(lambda n: total(n) - current_density / (e * thick), 1e10, 1e20)
    slope = A + B * (p0 + 2 * n0) + C * (p0**2 + 6 * p0 * n0 + 6 * n0**2)
    return n0, (lambda u: total(u * n0) / n0 * 1e-9), \
        (lambda u: u * (p0 + u * n0) / (p0 + n0)), slope * 1e-9


n0, rate, light, slope = device(J)
area = pi * diameter**2 / 4
current = J * area
VT = k * T / e
width, eps_r, R_source = 30e-7, 12.9, 50.0
cap = eps_r * epsilon_0 * 1e-2 * area / width
r_junction = VT / current
charge = e * area * thick * n0
store = cap * VT / charge
leak = VT / (R_source * charge) * 1e-9

# Single-pole effects together, small signal, against the time integration
tau_all = (1 + store) / (slope + leak)
all_opt, all_el = half_frequencies(rate=rate, light=light, depth=0.01,
                                   store=store, leak=leak)
assert abs(all_el * 2 * pi * tau_all - 1) < 5e-4
assert abs(all_opt / all_el - np.sqrt(3)) < 5e-4

# Strong injection, where the lifetime depends clearly on density
n_hi, rate_hi, light_hi, slope_hi = device(20 * J)
hi_opt, hi_el = half_frequencies(rate=rate_hi, light=light_hi, depth=0.01)
assert slope_hi * tau > 1.1
assert abs(hi_el * 2 * pi / slope_hi - 1) < 5e-4
assert abs(hi_opt / hi_el - np.sqrt(3)) < 5e-4

# Deep modulation of the nonlinear device
deep_opt, deep_el = half_frequencies(rate=rate, light=light, depth=0.8)
assert abs(deep_opt / deep_el - np.sqrt(3)) < 0.02

# Realistic detector: closed two-pole solution against time integration
R_load, C_det = 50.0, 1e-12
det = R_load * C_det * 1e9
a = (det / tau)**2


def two_pole(K):
    X = (-(1 + a) + np.sqrt((1 + a)**2 + 4 * a * (K - 1))) / (2 * a)
    return np.sqrt(X) / (2 * pi * tau)


det_opt, det_el = half_frequencies(det=det, **ideal)
assert abs(det_opt / two_pole(4) - 1) < 1e-4
assert abs(det_el / two_pole(2) - 1) < 1e-4

# Heating: radiative coefficient taken as T^(-3/2), other rates fixed.
# This nondegenerate law overstates the drop, since the holes are degenerate.
T_hot = 350.0
hot_rate = (A + B * (T / T_hot)**1.5 * p0 + C * p0**2) * 1e-9

# Diffusion with the whole nonradiative remainder A at the far interface
D = 30.0
cells = 100
dx = thick / cells
hop = D / dx**2 * 1e-9
lap = np.diag(np.full(cells, -2 * hop)) \
    + np.diag(np.full(cells - 1, hop), 1) + np.diag(np.full(cells - 1, hop), -1)
lap[0, 0] = lap[-1, -1] = -hop
loss = np.full(cells, 1 / tau - A * 1e-9)
loss[-1] += A * thick / dx * 1e-9
inject = np.zeros(cells)
inject[0] = 1.0


def layer_light(f):
    matrix = np.diag(loss + 2j * pi * f) - lap
    return abs(np.linalg.solve(matrix, inject).sum())


still = layer_light(0.0)
diff_opt = brentq(lambda f: layer_light(f) / still - 0.5, 0.03, 1.5)
diff_el = brentq(lambda f: (layer_light(f) / still)**2 - 0.5, 0.03, 1.5)
assert abs(diff_opt / diff_el / np.sqrt(3) - 1) < 0.02


# Degeneracy and the condition for optical gain
def fermi_half(eta):
    return 2 / np.sqrt(pi) * quad(
        lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60, limit=200)[0]


def band_density(mass):
    return 2 * (2 * pi * mass * m_e * k * T / h**2)**1.5 * 1e-6


mass_e, mass_h = 0.067, 0.5
Nc, Nv = band_density(mass_e), band_density(mass_h)
eta_e = brentq(lambda x: fermi_half(x) - n0 / Nc, -12, 12)
eta_h = brentq(lambda x: fermi_half(x) - (p0 + n0) / Nv, -12, 12)
step = 1e-3
degeneracy = (n0 / Nc) * 2 * step / (fermi_half(eta_e + step)
                                     - fermi_half(eta_e - step))
assert eta_e + eta_h < 0


def percent(x):
    return 100 * (x - 1)


print(f"Carrier lifetime: {tau:.3f} ns")
print(f"Half-optical bandwidth, formula: {f_opt*1e3:.2f} MHz")
print(f"Half-optical bandwidth, time integration: {sim_opt*1e3:.2f} MHz")
print(f"Half-electrical bandwidth, formula: {f_el*1e3:.2f} MHz")
print(f"Half-electrical bandwidth, time integration: {sim_el*1e3:.2f} MHz")
print(f"Ratio from time integration: {sim_opt/sim_el:.4f}")
print(f"Square root of 3: {np.sqrt(3):.4f}")
for name, r in (("f_el", at_el), ("f_opt", at_opt)):
    print(f"At {name}: relative optical swing {r[0]:.4f}, "
          f"{10*np.log10(r[0]):.2f} dB")
    print(f"At {name}: relative electrical power {r[1]:.4f}, "
          f"{10*np.log10(r[1]):.2f} dB")
    print(f"At {name}: relative mean optical power {r[2]:.4f}")
print(f"Two equal 1 ns poles: optical {two_opt*1e3:.2f} MHz")
print(f"Two equal 1 ns poles: electrical {two_el*1e3:.2f} MHz")
print(f"Two equal 1 ns poles: ratio {two_opt/two_el:.4f}")
print(f"GaAs LED: hole density {p0:.1e} cm^-3, T {T:.0f} K")
print(f"Radiative coefficient {B:.1e} cm^3/s, Auger {C:.1e} cm^6/s")
print(f"Radiative rate {B*p0*1e-9:.3f} per ns")
print(f"Auger rate {C*p0**2*1e-9:.3f} per ns")
print(f"Remaining nonradiative rate {A*1e-9:.3f} per ns")
print(f"Radiative fraction {B*p0*tau*1e-9:.3f}")
print(f"Layer {thick*1e4:.2f} um, contact diameter {diameter*1e4:.0f} um")
print(f"Current density {J:.0f} A/cm^2, current {current*1e3:.2f} mA")
print(f"Bias electron density {n0:.3e} cm^-3")
print(f"Density effect on both bandwidths: {percent(slope*tau):+.2f} %")
print(f"At 20 times the current: density {n_hi:.3e} cm^-3")
print(f"At 20 times the current: bandwidth shift {percent(hi_el/f_el):+.1f} %")
print(f"At 20 times the current: ratio {hi_opt/hi_el:.4f}")
print(f"Heating to {T_hot:.0f} K, nondegenerate estimate: bandwidth shift {percent(hot_rate*tau):+.1f} %")
print(f"Depletion width {width*1e7:.0f} nm, capacitance {cap*1e12:.2f} pF")
print(f"Space-charge effect on bandwidth: {percent(1/(1+store)):+.2f} %")
print(f"Junction resistance {r_junction:.2f} ohm, source {R_source:.0f} ohm")
print(f"Source-resistance effect on bandwidth: {percent(1+leak*tau):+.2f} %")
print(f"Density, storage and source together: f_opt {all_opt*1e3:.2f} MHz")
print(f"Density, storage and source together: f_el {all_el*1e3:.2f} MHz")
print(f"Density, storage and source together: ratio {all_opt/all_el:.4f}")
print(f"Modulation depth 0.8: ratio {deep_opt/deep_el:.4f}")
print(f"Detector {R_load:.0f} ohm, {C_det*1e12:.1f} pF: {det*1e3:.0f} ps")
print(f"Detector effect on f_opt: {percent(det_opt/f_opt):+.2f} %")
print(f"Detector effect on f_el: {percent(det_el/f_el):+.2f} %")
print(f"With this detector: ratio {det_opt/det_el:.4f}")
print(f"Electron diffusion coefficient {D:.0f} cm^2/s")
print(f"Diffusion and far-interface loss: f_el shift {percent(diff_el/f_el):+.2f} %")
print(f"Diffusion and far-interface loss: ratio {diff_opt/diff_el:.4f}")
print(f"Effective masses: electron {mass_e:.3f}, hole {mass_h:.2f} m_e")
print(f"n/Nc {n0/Nc:.3f}, p/Nv {(p0+n0)/Nv:.3f}")
print(f"Electron degeneracy factor on kT/q: {degeneracy:.3f}")
print(f"Quasi-Fermi separation minus gap: {eta_e+eta_h:.2f} kT")
print("verified")
```

It prints:

```
Carrier lifetime: 1.000 ns
Half-optical bandwidth, formula: 275.66 MHz
Half-optical bandwidth, time integration: 275.66 MHz
Half-electrical bandwidth, formula: 159.15 MHz
Half-electrical bandwidth, time integration: 159.15 MHz
Ratio from time integration: 1.7321
Square root of 3: 1.7321
At f_el: relative optical swing 0.7071, -1.51 dB
At f_el: relative electrical power 0.5000, -3.01 dB
At f_el: relative mean optical power 1.0000
At f_opt: relative optical swing 0.5000, -3.01 dB
At f_opt: relative electrical power 0.2500, -6.02 dB
At f_opt: relative mean optical power 1.0000
Two equal 1 ns poles: optical 159.15 MHz
Two equal 1 ns poles: electrical 102.43 MHz
Two equal 1 ns poles: ratio 1.5538
GaAs LED: hole density 8.0e+18 cm^-3, T 300 K
Radiative coefficient 1.0e-10 cm^3/s, Auger 1.0e-30 cm^6/s
Radiative rate 0.800 per ns
Auger rate 0.064 per ns
Remaining nonradiative rate 0.136 per ns
Radiative fraction 0.800
Layer 0.50 um, contact diameter 50 um
Current density 500 A/cm^2, current 9.82 mA
Bias electron density 6.194e+16 cm^-3
Density effect on both bandwidths: +1.54 %
At 20 times the current: density 1.097e+18 cm^-3
At 20 times the current: bandwidth shift +27.9 %
At 20 times the current: ratio 1.7321
Heating to 350 K, nondegenerate estimate: bandwidth shift -16.5 %
Depletion width 30 nm, capacitance 7.48 pF
Space-charge effect on bandwidth: -1.95 %
Junction resistance 2.63 ohm, source 50 ohm
Source-resistance effect on bandwidth: +5.31 %
Density, storage and source together: f_opt 288.81 MHz
Density, storage and source together: f_el 166.74 MHz
Density, storage and source together: ratio 1.7321
Modulation depth 0.8: ratio 1.7321
Detector 50 ohm, 1.0 pF: 50 ps
Detector effect on f_opt: -0.49 %
Detector effect on f_el: -0.25 %
With this detector: ratio 1.7278
Electron diffusion coefficient 30 cm^2/s
Diffusion and far-interface loss: f_el shift -0.05 %
Diffusion and far-interface loss: ratio 1.7321
Effective masses: electron 0.067, hole 0.50 m_e
n/Nc 0.142, p/Nv 0.909
Electron degeneracy factor on kT/q: 1.050
Quasi-Fermi separation minus gap: -1.68 kT
verified
```
